# Precursor Decay Length in a Long Circular Via under Knudsen Diffusion

## Definitions and conventions

A straight circular via has diameter $d$ and depth $H$. The coordinate $z$ runs along its axis, from $z=0$ at the open mouth to $z=H$ at the floor. The gas above contains a precursor of number density $n_{\rm out}$; inside the via its density, averaged over the cross-section, is $n(z)$. The symbol $\bar v$ denotes the mean thermal speed, $\bar v=\sqrt{8k_BT/\pi m}$ for molecular mass $m$ and temperature $T$.

The model rests on four assumptions.

- The mean free path in the gas is much larger than $d$, so molecules fly from wall to wall without colliding (the Knudsen regime).
- At each hit on a wall, a molecule sticks and reacts with probability $s$, the same everywhere and independent of density.
- A molecule that does not stick leaves diffusely: its direction follows the cosine law and its speed is thermal, both independent of its past.
- The film grows so slowly that $d$ is constant while the density adjusts.

For $s\ll1$ and a via much deeper than its diameter, the density then obeys

$$\frac{d^2n}{dz^2}=\frac{n}{L^2},\qquad L=\frac{d}{\sqrt{3s}}. \tag{1}$$

In a via much deeper than $L$ the solution is $n\propto e^{-z/L}$, so $L$ is the depth over which the density falls by a factor $e$. This is a diffusion result. Its limits are derived below, because free flight does not give a pure exponential at every depth.

## The statistics of one flight

Let a molecule leave the wall in a direction that makes an angle $\theta$ with the via axis. Project this direction onto the cross-section, and let $\phi$ be the angle between the projection and the inward normal, $-\pi/2<\phi<\pi/2$. The component along the normal is $\sin\theta\cos\phi$. The cosine law assigns to the solid angle $\sin\theta\,d\theta\,d\phi$ the probability

$$dP=\frac{\sin\theta\cos\phi}{\pi}\,\sin\theta\,d\theta\,d\phi=\frac{\sin^2\theta\cos\phi}{\pi}\,d\theta\,d\phi . \tag{2}$$

It is normalized, since $\int_0^\pi\sin^2\theta\,d\theta=\pi/2$ and $\int\cos\phi\,d\phi=2$.

In projection, the flight is a chord of a circle of diameter $d$ at an angle $\phi$ to the normal, so its projected length is $d\cos\phi$. The true path $\ell$ has projection $\ell\sin\theta$, and its axial part is $\ell\cos\theta$. Hence

$$\ell=\frac{d\cos\phi}{\sin\theta},\qquad \Delta z=d\cos\phi\,\frac{\cos\theta}{\sin\theta}. \tag{3}$$

Averaging with (2), the powers of $\sin\theta$ cancel:

$$\langle\ell\rangle=\frac d\pi\int_0^\pi\sin\theta\,d\theta\int_{-\pi/2}^{\pi/2}\cos^2\phi\,d\phi=\frac d\pi\cdot2\cdot\frac\pi2=d, \tag{4}$$

$$\langle\Delta z^2\rangle=\frac{d^2}{\pi}\int_0^\pi\cos^2\theta\,d\theta\int_{-\pi/2}^{\pi/2}\cos^3\phi\,d\phi=\frac{d^2}{\pi}\cdot\frac\pi2\cdot\frac43=\frac{2d^2}{3}. \tag{5}$$

By symmetry $\langle\Delta z\rangle=0$.

The flight time also needs the speed. Fast molecules cross a surface more often than slow ones, so molecules leaving a wall have the speed distribution $vf(v)/\bar v$, where $f$ is the normalized distribution in the gas. Therefore

$$\left\langle\frac1v\right\rangle=\int_0^\infty\frac1v\,\frac{vf(v)}{\bar v}\,dv=\frac1{\bar v},\qquad \tau=\langle\ell\rangle\left\langle\frac1v\right\rangle=\frac d{\bar v}. \tag{6}$$

The averages factor because speed and direction are independent.

## Diffusion, loss and the decay length

After $N$ flights the axial displacement is a sum of independent steps of zero mean. The cross terms in its square average to zero, so the mean square displacement is $N\langle\Delta z^2\rangle$. At long times $t$ the mean number of flights is $t/\tau$, and the unfinished last flight is negligible. Setting the result equal to $2Dt$, which defines the diffusivity $D$, gives with (5) and (6)

$$D=\frac{\langle\Delta z^2\rangle}{2\tau}=\frac{2d^2/3}{2d/\bar v}=\frac{d\bar v}{3}. \tag{7}$$

This is the Knudsen diffusivity of a long circular tube. Ray tracing in three dimensions, which uses none of the integrals above, gives $D/(d\bar v)=0.334$.

The loss follows from the rate of wall hits. In an isotropic gas the flux onto a surface is

$$\Phi=n\bar v\int_0^{\pi/2}\cos\alpha\,\frac{2\pi\sin\alpha\,d\alpha}{4\pi}=\frac{n\bar v}{4}, \tag{8}$$

with $\alpha$ the angle to the surface normal. A slice of thickness $dz$ has volume $(\pi d^2/4)\,dz$ and wall area $\pi d\,dz$. The number lost per unit volume and time is therefore

$$s\,\frac{n\bar v}{4}\cdot\frac{\pi d\,dz}{(\pi d^2/4)\,dz}=\frac{s\bar v}{d}\,n. \tag{9}$$

This agrees with (6): each molecule hits a wall once per time $\tau$ and is lost with probability $s$, so its loss rate is $s/\tau=s\bar v/d$. Expression (8) assumes an isotropic gas at the wall. Sticking sets up a net axial flux, which disturbs this isotropy by an amount of order $\sqrt s$. That part is odd along the axis and cancels in the hit rate on the side wall. What remains changes (8) by a relative amount of order $s\ln(1/s)$, one reason for requiring $s\ll1$.

The diffusive flux is $J=-D\,dn/dz$. In a steady state, what enters a slice and does not leave it must stick: $-dJ/dz=(s\bar v/d)\,n$. With (7),

$$\frac{d\bar v}{3}\,\frac{d^2n}{dz^2}=\frac{s\bar v}{d}\,n
\quad\Longrightarrow\quad
\frac{d^2n}{dz^2}=\frac{3s}{d^2}\,n, \tag{10}$$

which is (1). The speed $\bar v$ has cancelled: a faster molecule travels farther per second but also hits the wall more often. Molecular mass and temperature thus affect $L$ in this model through $s$ alone. The square root reflects diffusion. A molecule makes about $1/s$ flights before it sticks, and a random walk of $1/s$ steps of size about $d$ covers a distance of order $d/\sqrt s$.

## What holds for every sticking probability

One property of $L$ does not need $s\ll1$. Release molecules from the wall of an endless via and record the axial distance $z$ at which each sticks. The $k$-th flight takes place if the molecule has survived $k-1$ hits, with probability $(1-s)^{k-1}$. Cross terms between flights again vanish, and

$$\langle z^2\rangle=\langle\Delta z^2\rangle\sum_{k=1}^\infty(1-s)^{k-1}=\frac{2d^2}{3s}=2L^2. \tag{11}$$

The diffusion profile around a source, $e^{-|z|/L}/(2L)$, has this same second moment, since $\int_0^\infty z^2e^{-z/L}\,dz/L=2L^2$. At $s=0.05$, ray tracing gives $\langle z^2\rangle/(2L^2)=1.002$. The second moment is thus right for any $s$; the shape of the profile is a separate question.

## Why the exponential is not the whole solution

Let $x=|\Delta z|/d$, and let $F(x)$ be the probability that a flight goes farther than $x$ in one chosen axial direction. By (3) this requires $\tan\theta<\cos\phi/x$. Write $c=\cos\phi$ and $\theta_0=\arctan(c/x)$. Then

$$F(x)=\int_{-\pi/2}^{\pi/2}\frac{c}{\pi}\,d\phi\int_0^{\theta_0}\sin^2\theta\,d\theta. \tag{12}$$

The density of steps is $K(x)=-F'(x)$. Using $\sin^2\theta_0=c^2/(x^2+c^2)$ and $d\theta_0/dx=-c/(x^2+c^2)$,

$$K(x)=\frac1\pi\int_{-\pi/2}^{\pi/2}\frac{c^4}{(x^2+c^2)^2}\,d\phi. \tag{13}$$

For $x\gg1$ the denominator tends to $x^4$. Since $\int\cos^4\phi\,d\phi=3\pi/8$ over this range,

$$K(x)\simeq\frac{3}{8x^4},\qquad F(x)=\int_x^\infty K(x')\,dx'\simeq\frac1{8x^3}. \tag{14}$$

The closed form follows by writing $c^4/(x^2+c^2)^2=1-2x^2/(x^2+c^2)+x^4/(x^2+c^2)^2$. With $a=x^2$ and $t=\tan\phi$,

$$\int_{-\pi/2}^{\pi/2}\frac{d\phi}{a+c^2}=\int_{-\infty}^\infty\frac{dt}{a+1+at^2}=\frac{\pi}{\sqrt{a(a+1)}}. \tag{15}$$

Minus the derivative of (15) with respect to $a$ gives the integral with the squared denominator, $\pi(2a+1)/\{2[a(a+1)]^{3/2}\}$. Inserting both,

$$K=1-\frac{2x}{\sqrt{x^2+1}}+\frac{x(x^2+\frac12)}{(x^2+1)^{3/2}}=1-\frac{x(x^2+\frac32)}{(x^2+1)^{3/2}}. \tag{16}$$

The function that vanishes at infinity and has derivative $-K$ is

$$F(x)=\frac{x^2+\frac12}{\sqrt{x^2+1}}-x, \tag{17}$$

as differentiation confirms: the fraction has derivative $[2x(x^2+1)-x(x^2+\frac12)]/(x^2+1)^{3/2}=1-K$. Also $F(0)=\frac12$, as symmetry demands.

Now consider the hit flux $\Gamma(z)$ on the wall of an endless via without sources. Molecules hitting at $z$ left the wall at some $z'$, so

$$\Gamma(z)=(1-s)\int_{-\infty}^{\infty}K\!\left(\frac{|z-z'|}{d}\right)\Gamma(z')\,\frac{dz'}{d}. \tag{18}$$

Insert $\Gamma=e^{-z/L'}$ with any positive $L'$. Towards $z'\to-\infty$ the integrand grows as $e^{|z'|/L'}/|z'|^4$, and the integral diverges. No pure exponential solves (18).

A real via has a mouth, and the same algebraic tail appears there. In equilibrium, exchange between the mouth and any piece of wall balances in both directions. Unit flux entering the mouth therefore produces a direct hit flux $F(z/d)$ on the wall at depth $z$, the fraction that the wall there would send out through the mouth. The total flux cannot be smaller than this direct part, which falls as $z^{-3}$. An exponential must eventually drop below it.

Solving the free-flight equation numerically for a closed via shows where each regime lies. Between depths $L$ and $3L$, the fitted decay length divided by $d/\sqrt{3s}$ is 1.004, 1.002 and 1.005 for $s=10^{-2}$, $10^{-3}$ and $10^{-4}$. Part of each difference from unity comes from the numerical cells, so the three values cannot be compared directly as a physical trend. Dividing the wall into cells of width $w$ adds about $w^2/6$ to the mean square step, $w^2/12$ for each end of a flight. In the last case $w=0.2d$, which adds 1.0 % to (5) and so 0.5 % to the length. With the cell error removed, the three ratios are 1.003, 1.001 and 1.000.

Far down the picture changes. For $s=10^{-2}$, between $12L$ and $14L$, the local decay length is $3.2L$. A power law $z^{-p}$ has local decay length $z/p$, so near $13L$ this corresponds to $p\approx4$. The flux is no longer exponential, but it has not reached a $z^{-3}$ law either. The direct part alone is only $3\times10^{-7}$ at $13L$, about 150 times below the total of $4.5\times10^{-5}$. Each molecule that arrives by a long flight goes on to make about $1/s$ hits nearby, and this multiplies the algebraic tail. At $13L$ the hit flux is below $10^{-4}$ of that on the flat surface, so hardly any film grows there, and for coverage the exponential range is the relevant one.

## A via with a floor

At the floor, the net downward flux equals what sticks: $-D\,n'(H)=s\bar v\,n(H)/4$. With $u=(H-z)/L$, write the solution of (1) as $n=A(\cosh u+\beta\sinh u)$. Since $du/dz=-1/L$, its slope at the floor is $-A\beta/L$, and the condition gives

$$\beta=\frac{s\bar vL}{4D}=\frac{3sL}{4d}=\frac{\sqrt{3s}}{4}. \tag{19}$$

The floor density relative to that just inside the mouth is

$$\frac{n(H)}{n(0)}=\frac{1}{\cosh(H/L)+\beta\sinh(H/L)}. \tag{20}$$

The density just inside the mouth is lower than $n_{\rm out}$, because fewer molecules come back up than go down. In the diffusion picture, the downward and upward one-way fluxes are approximately $n\bar v/4+J/2$ and $n\bar v/4-J/2$; their difference is $J$. At the mouth the downward one is supplied from outside and equals $n_{\rm out}\bar v/4$. Hence

$$J(0)=\frac{\bar v}{2}\,[n_{\rm out}-n(0)]. \tag{21}$$

The solution gives $J(0)=(D/L)\,g\,n(0)$, where

$$g=\frac{\tanh(H/L)+\beta}{1+\beta\tanh(H/L)},\qquad \frac DL=\frac{\bar v\sqrt{3s}}{3}. \tag{22}$$

Inserting this into (21) and solving for $n(0)$,

$$\frac{n(0)}{n_{\rm out}}=\frac{1}{1+\frac23\sqrt{3s}\,g}. \tag{23}$$

Two limits show what controls the coverage. For $H\ll L$, expanding (20) gives

$$\frac{n(H)}{n(0)}\simeq1-\frac{H^2}{2L^2}-\frac{\beta H}{L}=1-\frac{3s}{2}\left(\frac Hd\right)^2-\frac{3s}{4}\,\frac Hd. \tag{24}$$

The film is nearly uniform in depth if $s(H/d)^2\ll1$; a small $s$ alone is not enough. The last term is the density drop caused by sticking on the floor, smaller than the drop caused by the wall by the factor $d/(2H)$. For $H\gg L$, both hyperbolic functions tend to $e^{H/L}/2$, and $n(H)/n(0)\simeq2e^{-H/L}/(1+\beta)$. The factor 2 arises because the floor returns most molecules. This second limit fails once long flights matter. The floor faces the mouth, so the direct flux it receives falls only as $d^2/(4H^2)$, more slowly than the $z^{-3}$ on the wall. Molecules that arrive by long flights then hit the floor repeatedly, so the excess over diffusion is several times the direct flux (about ten times at $H=8L$ for $s=0.01$). For $s=0.01$ the free-flight floor flux exceeds the diffusion result by about 8 % at $H=4L$, about 20 % at $5L$ and a factor of nearly 3 at $8L$.

## Worked example: sealing a via to leave an air gap

Take $d=50$ nm, $H=500$ nm, $s=0.01$, a precursor mass of 208 u, $T=673$ K and a pressure of 5 Torr. The decay length is

$$L=\frac{50\ \text{nm}}{\sqrt{0.03}}=\frac{50\ \text{nm}}{0.1732}=289\ \text{nm}\;(0.289\ \mu\text{m}),\qquad \frac HL=1.73 .$$

The mean speed is 262 m/s, and (7) gives $D=0.0436$ cm²/s. The time $H^2/D$ is 57 ns. For comparison, if each sticking molecule adds one SiO₂ unit to a film of density 2.2 g/cm³, these values give a growth rate of about 2 µm/s on a flat surface, or 10 nm in about 5 ms. Even this growth is slow enough for a steady density profile. It is much faster than in practical deposition, where the product of precursor pressure and $s$ must be far smaller. Lowering the precursor pressure at fixed $s$ slows the growth but leaves $L$ unchanged.

From (19), $\beta=0.0433$. With $\cosh1.732=2.915$ and $\sinh1.732=2.738$, (20) gives

$$\frac{n(H)}{n(0)}=\frac1{2.915+0.0433\times2.738}=0.330 .$$

From (22), $g=0.944$, and (23) gives $n(0)/n_{\rm out}=1/(1+0.1155\times0.944)=0.902$, an estimate good to a few per cent because (21) is approximate. The floor flux relative to that on the flat surface outside is the product, $0.9017\times0.3297=0.297$.

The free-flight solution gives 0.287, so diffusion overestimates the floor flux by 3.7 % of the free-flight value. At the same $H/L$ but $s=10^{-4}$, where the via is ten times deeper in units of $d$, the excess is about 1 % (0.9 % with cells of width $0.1d$, 1.1 % with cells four times finer). This is the expected direction: the diffusion picture improves when a single flight is short compared with $L$ and $H$.

Growth is proportional to hit flux in this model. While the film is still much thinner than $d$, each 1 nm on the flat surface is accompanied by about 0.3 nm on the floor. Film growing faster near the mouth than below can close the opening over an empty space, which becomes the air gap.

## Effects outside the model

**Narrowing by the film.** Suppose 10 nm of film has reduced the whole via uniformly to 30 nm, with $H$ and $s$ held fixed. Then $L$ falls to 173 nm, and the relative floor flux falls from 0.287 to 0.096 in the free-flight solution, a factor of 3. Diffusion also gives 0.096 here; given the 3.7 % difference in the wider via, such close agreement should not be taken as the accuracy of the formula. The real film is thinner at depth, so this case sizes the effect and does not follow the closure. It shows a feedback: as the film grows, the lower part is starved further.

**Sticking probability.** Since $L\propto s^{-1/2}$, halving $s$ gives 408 nm and doubling it gives 204 nm.

**Partly specular walls.** Let a fraction $f$ of the non-sticking hits be diffuse and the rest mirror-like. A mirror reflection in a circular tube preserves both chord length and axial direction, so it repeats the previous axial step. For small $s$, steps $k$ flights apart have correlation $(1-f)^k$, and the mean square displacement is multiplied by

$$1+2\sum_{k=1}^\infty(1-f)^k=1+\frac{2(1-f)}{f}=\frac{2-f}{f}. \tag{25}$$

For an assumed $f=0.9$ this factor is 1.222, and $L$ becomes 319 nm. Ray tracing at $s=0.05$ gives 1.188. Part of the difference is the finite $s$: survival changes the correlation to $[(1-f)(1-s)]^k$, which lowers the factor to 1.210. The remaining 2 % is compatible with sampling error: rare long flights contribute strongly to the second moment, and repeated runs of 200000 molecules scatter by about 1.5 %.

**Gas collisions and molecular size.** For an assumed molecular diameter of 0.8 nm, and treating the gas as pure precursor, the mean free path is about 4900 nm, roughly 100 times $d$. Adding the collisional resistance to the wall resistance, $1/D\to(1/D)(1+d/\lambda)$ with $\lambda$ the mean free path, reduces $L$ to 287 nm. This simple sum understates the effect, because collisions cut short the longest flights, which contribute strongly to diffusion. Averaging over all flights in an endless tube, with collisions that randomize the direction, gives about 286 nm; in a via only $10d$ deep the flights long enough to cause much of this extra reduction do not occur. Both estimates assume that the surrounding gas has no net flow. The centre of a molecule can use only the diameter $d-0.8$ nm, which by itself gives 284 nm. Both corrections are small here.

**The real process.** The parameters are illustrative. The mass is that of tetraethyl orthosilicate (TEOS), an oxide precursor, and the temperature is typical of interconnect processing. TEOS alone deposits oxide at useful rates only at much higher temperatures, near 700 °C; at 400 °C ozone or a plasma is used to supply reactive species. The value $s=0.01$ is therefore an assumption, not a property of TEOS at 673 K. The sticking probability is also the least certain parameter in general: it is an effective quantity that depends on chemistry and surface. Plasma or ozone processes supply several reactive species with different $s$, and ions arrive directionally, so one decay length need not describe the whole film. Air gaps can also be formed between parallel lines, where the circular geometry used here does not apply. For a circular via with a single neutral species and constant $s$, an $L$ below $H$ favours a void, and an $L$ well above $H$ favours an even coating while the film is much thinner than $d$. Because $L$ shrinks with the opening, a narrow void can remain at closure even then. Narrowing by the film lowers the floor flux threefold in the case above, so the initial $L$ alone cannot predict the final shape of the gap.

## Calculated quantities

```
FLIGHT STATISTICS (ray tracing, s = 0.05)
mean path / d: 1.0005
mean flight time * v / d: 1.0008
mean square axial step / d^2, quadrature: 0.666667
D / (d v), ray tracing: 0.3338
mean square sticking distance / (2 L^2): 1.0023
FREE-FLIGHT DECAY LENGTH / L, between depths L and 3L
s = 1e-02: ratio 1.0044
s = 1e-03: ratio 1.0022
s = 1e-04: ratio 1.0053
s = 1e-02, between 12L and 14L: ratio 3.20
WORKED EXAMPLE
diameter d: 50 nm
depth H: 500 nm
sticking probability s: 0.010
temperature: 673 K
pressure: 5.0 Torr
molecular mass: 208 u
decay length L: 288.7 nm
H / L: 1.732
mean speed v: 261.7 m/s
Knudsen diffusivity D: 0.0436 cm2/s
diffusion time H^2/D: 57.3 ns
floor parameter beta: 0.0433
density inside mouth / outside: 0.9017
floor / mouth density, diffusion: 0.3297
floor / flat-surface flux, diffusion: 0.2973
floor / flat-surface flux, free flight: 0.2867
diffusion error at floor: 3.7 %
same H/L, s = 1e-4, floor error: 0.89 %
NEGLECTED EFFECTS
assumed molecular diameter: 0.8 nm
mean free path in gas: 4902 nm
L with gas collisions: 287.2 nm
L with finite molecular size: 284.1 nm
assumed diffuse fraction: 0.9
specular gain in L^2, traced: 1.188
specular gain in L^2, small-s formula: 1.222
L with partly specular walls: 319.1 nm
L if s is halved: 408.2 nm
L if s is doubled: 204.1 nm
film thickness in narrowed case: 10 nm
narrowed diameter: 30 nm
L in narrowed via: 173.2 nm
narrowed floor flux, diffusion: 0.0956
narrowed floor flux, free flight: 0.0956
```
